\paragraph{Model and conventions.} The surface electron of \(\mathrm{Bi_2Se_3}\) is described by the linear model \(H=\hbar v(\sigma_x k_y+i\sigma_y\partial_x)+V(x)\). Here \(\sigma_i\) are the spin Pauli matrices and \(k_y\) is a conserved number. The gate strip gives \(V=U>0\) for \(0<x<D\), and \(V=0\) elsewhere. The names \(\tau_x=-\sigma_y\), \(\tau_y=\sigma_x\), \(\tau_z=\sigma_z\) keep the Pauli algebra and turn \(H\) into
\begin{equation}
H=\hbar v(-i\tau_x\partial_x+\tau_y k_y)+V(x).
\label{eq:H}
\end{equation}
With \(\tau_i\) acting on the two sublattices, this is the linear one-valley model of graphene, so the result holds for both. Spinor components refer to the basis in which the \(\tau_i\) are the standard Pauli matrices.

\paragraph{Which angles are meant.} Let \(E>0\), \(E\neq U\), and
\begin{equation}
k=\frac{E}{\hbar v},\quad q=\frac{|E-U|}{\hbar v},\quad s'=\mathrm{sgn}(E-U),\quad \sin\varphi=\frac{k_y}{k},\quad \sin\theta=\frac{k_y}{q},
\end{equation}
with \(|k_y|<k\), \(|k_y|<q\) and both angles between \(-\pi/2\) and \(\pi/2\). Then \(k_x=k\cos\varphi\) and \(q_x=q\cos\theta\) are positive. The waves \(e^{\pm ik_xx}\) outside carry the spinors \((1,\pm e^{\pm i\varphi})\), and the waves \(e^{\pm iq_xx}\) inside carry \((1,\pm s'e^{\pm i\theta})\). The angle \(\theta\) belongs to the wavevector; for \(s'=-1\) the velocity points the opposite way.

\paragraph{Wrong attempt.} The following is wrong, because it matches derivatives as well as spinor components. The upper component is written as
\begin{equation}
u=\begin{cases}e^{ik_xx}+r\,e^{-ik_xx}, & x<0,\\ a\,e^{iq_xx}+b\,e^{-iq_xx}, & 0<x<D,\\ t\,e^{ik_x(x-D)}, & x>D.\end{cases}
\label{eq:u}
\end{equation}
The attempt declares \(\psi\) and \(\partial_x\psi\) continuous at both edges. The lower component contains the same four amplitudes, so the attempt takes its equations to be redundant and keeps
\begin{equation}
\begin{aligned}
1+r&=a+b, & k_x(1-r)&=q_x(a-b),\\
ae^{iq_xD}+be^{-iq_xD}&=t, & q_x(ae^{iq_xD}-be^{-iq_xD})&=k_xt.
\end{aligned}
\label{eq:wrongmatch}
\end{equation}
Their solution gives the wrong answer
\begin{equation}
T_{\mathrm{wrong}}=\left[1+\left(\frac{k_x^2-q_x^2}{2k_xq_x}\right)^2\sin^2(q_xD)\right]^{-1}.
\label{eq:Twrong}
\end{equation}

\paragraph{The symptom.} The sum \(R+T\) does not betray the slip. Continuity of \(u\) and \(\partial_xu\) preserves \(\mathrm{Im}(u^*\partial_xu)\), which is \(k_x(1-|r|^2)\) on the left and \(k_x|t|^2\) on the right, so \(R+T=1\). The current of the model \eqref{eq:H}, however, is \(j=v\,\psi^\dagger\tau_x\psi\), and in a stationary state of fixed \(k_y\) it cannot depend on \(x\). At \(k_y=0\) it equals \(2vs'(|a|^2-|b|^2)\) under the strip and \(2v|t|^2\) behind it. The second line of \eqref{eq:wrongmatch} gives \(|a|^2-|b|^2=(k/q)|t|^2\), hence
\begin{equation}
\frac{j_{\mathrm{strip}}}{j_{\mathrm{behind}}}=s'\,\frac{k}{q}.
\label{eq:jump}
\end{equation}
The ratio should be 1. For \(E<U\) it is negative: the current under the strip would run backwards.

\paragraph{The faulty line.} It is the claim that \(\partial_x\psi\) is continuous. Multiplying \(H\psi=E\psi\) by \(i\tau_x/(\hbar v)\) and using \(\tau_x\tau_y=i\tau_z\) gives
\begin{equation}
\partial_x\psi=A\psi,\qquad A=i\,\frac{E-V(x)}{\hbar v}\,\tau_x+k_y\tau_z .
\label{eq:first}
\end{equation}
Since \(A\) is bounded, integration over a shrinking interval around an edge shows that \(\psi\) is continuous. The derivative then jumps with \(V\):
\begin{equation}
\partial_x\psi(0^+)-\partial_x\psi(0^-)=-\frac{iU}{\hbar v}\,\tau_x\psi(0).
\end{equation}
Two components at two edges already supply the four equations for \(r,a,b,t\).

\paragraph{The mended derivation.} Inside the strip \(A^2=k_y^2-q^2=-q_x^2\), so that
\begin{equation}
\psi(D)=M\psi(0),\qquad M=\cos(q_xD)+\frac{A}{q_x}\sin(q_xD),
\end{equation}
and \(M^{-1}\) follows by reversing the sign of the sine. With \(u_\pm=(1,\pm e^{\pm i\varphi})^{T}\), continuity of the spinor reads \(t\,M^{-1}u_+=u_++r\,u_-\). The row \(w=(e^{-i\varphi},1)\) removes \(r\), because \(wu_-=0\). With \(wu_+=2\cos\varphi\) and \(wAu_+=2iq(s'-\sin\varphi\sin\theta)\) this leaves
\begin{equation}
t=\frac{\cos\varphi\cos\theta}{\cos\varphi\cos\theta\cos(q_xD)-is'\sin(q_xD)\,(1-s'\sin\varphi\sin\theta)} .
\end{equation}
The incident and transmitted waves have the same spinor, so \(T=|t|^2\):
\begin{equation}
T=\frac{\cos^2\varphi\cos^2\theta}{\cos^2(q_xD)\cos^2\varphi\cos^2\theta+\sin^2(q_xD)(1-s'\sin\varphi\sin\theta)^2}.
\label{eq:T}
\end{equation}

\paragraph{A form that shows the unit transmission.} The identity \((1-s'\sin\varphi\sin\theta)^2=\cos^2\varphi\cos^2\theta+(\sin\varphi-s'\sin\theta)^2\), together with \(s'q-k=-U/(\hbar v)\), turns \eqref{eq:T} into
\begin{equation}
T=\left[1+\left(\frac{k_y\,U}{\hbar v\,k_xq_x}\right)^2\sin^2(q_xD)\right]^{-1}.
\label{eq:compact}
\end{equation}
At \(k_y=0\) this is 1 for every \(D\). The reason is that \(H\) then commutes with \(\tau_x\): the incident wave has \(\tau_x=+1\), the reflected wave would need \(\tau_x=-1\), and \(V(x)\) does not connect the two. In graphene the conserved quantity is pseudospin; here it is the spin component \(-\sigma_y\).

\paragraph{Where matching derivatives is right.} In the quadratic two-band model of bilayer graphene with mass \(m\), normal incidence gives \(H_2=(\hbar^2/2m)\tau_x\partial_x^2+V(x)\). This equation is of second order, so a bounded \(V\) leaves \(\partial_x\psi\) continuous. Again \(\tau_x\) is conserved, but for \(0<E<U\) the incident wave has \(\tau_x=-1\), while the propagating waves in the barrier have \(\tau_x=+1\). With \(\kappa=\sqrt{2mE}/\hbar\) and \(\lambda=\sqrt{2m(U-E)}/\hbar\), matching to \(e^{\pm\lambda x}\) gives
\begin{equation}
T_2=\left[1+\left(\frac{\kappa^2+\lambda^2}{2\kappa\lambda}\right)^2\sinh^2(\lambda D)\right]^{-1}\longrightarrow\frac{16\kappa^2\lambda^2}{(\kappa^2+\lambda^2)^2}\,e^{-2\lambda D}
\end{equation}
for \(\lambda D\to\infty\).

\paragraph{Size of the error under the gate strip.} The assumed parameters are \(\hbar v=0.33\)~eV\,nm, \(E=0.05\)~eV, \(U=0.17\)~eV and \(D=30\)~nm. The compiled band gap is 0.3~eV (Sudong Park 2016). The model further assumes a Dirac point at mid-gap and a gate that shifts bulk and surface bands together. Both \(E\) and \(|E-U|\) are smaller than half the gap, so the electron's energy lies in the bulk gap inside and outside the strip. Here \(s'=-1\), \(k=0.152\)~nm\(^{-1}\) and \(q=0.364\)~nm\(^{-1}\). Since \(k<q\), waves propagate under the strip at every angle of incidence. The current ratio \eqref{eq:jump} is \(-0.417\) instead of 1.

For phase-coherent transport at zero temperature and small bias, with \(k_y\) treated as continuous, the Landauer conductance is proportional to the mean of \(T\) over \(-k<k_y<k\),
\begin{equation}
\langle T\rangle=\int_0^{\pi/2}T(\varphi)\cos\varphi\,d\varphi .
\end{equation}

\begin{center}
\begin{tabular}{lcc}
 & \(T\) from \eqref{eq:T} & \(T_{\mathrm{wrong}}\) from \eqref{eq:Twrong}\\ \hline
\(\varphi=0\) & 1 & 0.506\\
\(\varphi=20^\circ\) & 0.793 & 0.478\\
mean \(\langle T\rangle\) & 0.601 & 0.418
\end{tabular}
\end{center}

At normal incidence the slip removes 0.494 from a transmission of 1. The conductance it predicts is 0.696 times that of the mended derivation.